\section*{Brueckner and orbital-optimised conditions in doubles theory with geminals}

\textbf{Student:} My doubles theory has no singles, $T=T_2+T_2'$, where $T_2'$ creates geminal pairs. Should I choose the orbitals by the Brueckner condition or by minimising the energy? I suspect these are two names for one thing.

\textbf{Lecturer:} Let us derive both and compare. I use real orbitals, atomic units and a spin-free Hamiltonian $H$ with one- and two-electron terms. The Brueckner condition says that the singles equations hold although there are no singles amplitudes:
\begin{equation}
\langle {}_i^a|e^{-T}He^{T}|0\rangle=0 .
\end{equation}

\textbf{Student:} That has an exponential on each side. It must be full of products of amplitudes.

\textbf{Lecturer:} Count excitations. Each part of $T$ excites two electrons. Acting to the left, $T$ would have to remove two excitations from a state that has one, so $\langle{}_i^a|T=0$ and $e^{-T}$ becomes 1. On the right, $T^2|0\rangle$ is fourfold excited. $H$ changes the excitation level by at most two, so it cannot bring that down to one. What remains, for any number of electrons, is
\begin{equation}
\langle {}_i^a|H(1+T_2+T_2')|0\rangle=0 .
\label{br}
\end{equation}
The first term is the Fock element $f_{ia}$ up to normalisation. Hence $f_{ia}$ has to cancel the doubles and geminal terms, and it vanishes when their sum does.

\textbf{Student:} And the energy condition?

\textbf{Lecturer:} I do that for a two-electron singlet, where every step can be followed. Let $\phi$ be the normalised occupied orbital and write products in the order of electrons 1 and 2:
\begin{equation}
\Psi=\phi\phi+\chi,\qquad \chi=\sum_{ab}t_{ab}\,ab+c\,w,\qquad w=Q_{12}f_{12}\phi\phi .
\end{equation}
Here $t_{ab}=t_{ba}$, $f_{12}$ is a symmetric correlation factor, $Q_{12}=Q_1Q_2$, $Q=1-O$ and $O=|\phi\rangle\langle\phi|$. The generating pair is $\phi\phi$. By construction $\chi$ is strongly orthogonal:
\begin{equation}
\int\phi(1)\chi(1,2)\,d1=0 .
\label{so}
\end{equation}

\textbf{Student:} Coupled cluster is not variational. You need a Lagrangian with multipliers, and then bra and ket differ. Don't I need biorthogonal orbitals?

\textbf{Lecturer:} Check it. Let $p_\mu$ be the excited pairs in $\chi$, that is, the virtual pairs and $w$. With $E=\langle\phi\phi|H|\Psi\rangle$ and $\lambda=\sum_\mu\lambda_\mu p_\mu$, the coupled-cluster Lagrangian for two electrons is
\begin{equation}
L=E+\langle\lambda|H-E|\Psi\rangle .
\end{equation}
Stationarity in $\lambda_\mu$ gives the amplitude equations $\langle p_\mu|H-E|\Psi\rangle=0$. Stationarity in the amplitudes gives
\begin{equation}
(1-\langle\lambda|\chi\rangle)\langle\phi\phi|H|p_\mu\rangle+\langle\lambda|H-E|p_\mu\rangle=0 .
\end{equation}
Insert $\lambda=\chi/N$ with $N=\langle\Psi|\Psi\rangle=1+\langle\chi|\chi\rangle$. Then $1-\langle\lambda|\chi\rangle=1/N$, and the left side becomes $\langle\Psi|H-E|p_\mu\rangle/N$, which is zero by the amplitude equations. If this linear system is nonsingular, that is its solution. So the bra is the ket divided by $N$, and orthogonal orbitals suffice here.

\textbf{Student:} Then $L$ is an ordinary expectation value?

\textbf{Lecturer:} Yes. The residual $(H-E)\Psi$ is orthogonal to $\phi\phi$ and to each $p_\mu$, hence to $\Psi$, so $E=\langle\Psi|H|\Psi\rangle/N$. Now turn the orbital, $\phi\to\phi+\varepsilon a$ to first order, with $a$ normalised and orthogonal to $\phi$. A prime denotes $d/d\varepsilon$. The quotient rule gives
\begin{equation}
\frac N2\frac{dE}{d\varepsilon}=\langle\Psi'|H-E|\Psi\rangle .
\label{grad}
\end{equation}
Changes of the amplitudes drop out, because they multiply $p_\mu$.

\textbf{Student:} So $\Psi'=a\phi+\phi a$, a single excitation, and setting the slope to zero is the Brueckner condition. I was right.

\textbf{Lecturer:} You froze $\chi$. Its projector and its generating pair both contain $\phi$. Differentiate \eqref{so}:
\begin{equation}
\int\phi(1)\chi'(1,2)\,d1=-\chi_a(2),\qquad \chi_a(2)=\int a(1)\chi(1,2)\,d1 .
\end{equation}
Since $\chi_a$ is orthogonal to $\phi$, the part $O_1Q_2\chi'$ is $-\phi\chi_a$, its mirror image is $-\chi_a\phi$, and $O_1O_2\chi'=0$. Therefore
\begin{equation}
\chi'=-(\phi\chi_a+\chi_a\phi)+D,\qquad D=Q_{12}\chi' .
\end{equation}

\textbf{Student:} What is $D$ for the geminal?

\textbf{Lecturer:} Use $O'=|a\rangle\langle\phi|+|\phi\rangle\langle a|$ and $Q_{12}'=-O_1'Q_2-Q_1O_2'$. Projection with $Q_{12}$ keeps the part of $O'$ that ends in $a$:
\begin{equation}
D_w=Q_{12}f_{12}(a\phi+\phi a)-ag-ga,\qquad g(2)=Q_2\int\phi(1)f_{12}\,\phi(1)\phi(2)\,d1 .
\end{equation}
The first term comes from the generating pair, the other two from the projector. For virtual pairs in a fixed orbital basis, $a$ turns into $a-\varepsilon\phi$ and the other virtuals stay, so they add nothing to $D$. In that case $D=cD_w$.

Now define, for any $x$ orthogonal to $\phi$, the singles residual
\begin{equation}
R[x]=\frac1{\sqrt2}\langle\phi x+x\phi|H|\Psi\rangle .
\end{equation}
The term with $E$ is absent because $\Psi$ has no singles part. Equation \eqref{grad} becomes
\begin{equation}
\boxed{\ \frac N2\frac{dE}{d\varepsilon}=\sqrt2\,R[a-\chi_a]+\langle D|H-E|\Psi\rangle\ }
\label{main}
\end{equation}
The Brueckner condition is $R[x]=0$ for every $x$ orthogonal to $\phi$. The orbital-optimised condition is that the right side of \eqref{main} vanishes for every $a$.

\textbf{Student:} Then Brueckner orbitals are exact for two electrons and optimised ones are not?

\textbf{Lecturer:} That does not follow. Suppose first that the excited pairs are complete, so the amplitude equations remove the whole doubles part of $(H-E)\Psi$. Then the $D$ term is zero. If $R[x]=0$ as well, the residual has no reference, singles or doubles part, and $\Psi$ is an exact singlet eigenfunction.

For optimised orbitals we have $R[a-\chi_a]=0$ for every $a$. The map $a\mapsto\chi_a$ is an integral operator with a square-integrable symmetric kernel. If 1 is not one of its eigenvalues, $a\mapsto a-\chi_a$ is invertible, by the Fredholm alternative. Then $a-\chi_a$ runs through all functions orthogonal to $\phi$, and $R=0$ follows. The two conditions coincide, and both are exact.

\textbf{Student:} Does a Brueckner orbital exist at all?

\textbf{Lecturer:} For a real, normalisable exact singlet, read $\Psi(1,2)$ as a symmetric kernel. It has an eigenfunction $\phi$ with some eigenvalue $\mu\neq0$. Then $\Psi/\mu-\phi\phi$ satisfies \eqref{so}, which is the form we need.

\textbf{Student:} And with one geminal of fixed shape?

\textbf{Lecturer:} Then the amplitude equations control $w$, but not $D_w$. At a Brueckner point \eqref{main} leaves the slope $2\langle D|H-E|\Psi\rangle/N$, which nothing forces to zero. To write a stationary functional for the Brueckner energy you add the condition with singles multipliers $z_b$:
\begin{equation}
L_{\rm B}=E+\sum_b z_bR[b],\qquad \frac{dE}{d\varepsilon_a}+\sum_b z_b\frac{dR[b]}{d\varepsilon_a}=0 ,
\label{mult}
\end{equation}
where the amplitudes are re-solved along the rotation. If all $z_b$ vanish, the Brueckner point is also an optimised one.

\textbf{Student:} Show me a case where the difference is a number. Take H$^-$, with its diffuse orbital.

\textbf{Lecturer:} Fix the proton and let one exponent $\zeta$ shape the orbital:
\begin{equation}
\phi=\sqrt{\zeta^3/\pi}\;e^{-\zeta r},\qquad a=\frac{3-2\zeta r}{\sqrt3}\,\phi,\qquad \frac{d\phi}{d\zeta}=\frac{\sqrt3}{2\zeta}\,a .
\end{equation}
The excited pairs are $aa$, with amplitude $t$, and $w$ with $f_{12}=\zeta r_{12}$, with amplitude $c$. I impose $R[a]=0$ for this one $a$, and compare it with $dE/d\zeta=0$.

\textbf{Student:} But now $a$ changes its shape with $\zeta$ too. Your fixed virtual basis is gone.

\textbf{Lecturer:} Correct, so $aa$ also contributes to $D$. Equation \eqref{main} still holds, because its derivation used \eqref{so} and no particular form of $D$. The slope with respect to $\zeta$ is that with respect to $\varepsilon$ times $\sqrt3/(2\zeta)$.

From here I measure lengths in units of $1/\zeta$. Each pair function is $\phi\phi$ times a factor: 1 for the reference, $b_1b_2$ for $aa$ with $b=(3-2r)/\sqrt3$, and $G$ for $w$:
\begin{equation}
G=r_{12}-F(r_1)-F(r_2)+\tfrac{35}{16},\qquad F(r)=r+\frac1r-e^{-2r}\Big(\frac12+\frac1r\Big).
\end{equation}
$F$ is the average of $r_{12}$ over one electron with density $e^{-2r}/\pi$. It follows from $\nabla^2r_{12}=2/r_{12}$, which gives $(rF)''=2-2(1+r)e^{-2r}$, with $rF=0$ at the origin and $F-r\to0$ far out. Its own average is $35/16$.

\textbf{Student:} And the matrix elements?

\textbf{Lecturer:} Let $\langle\cdot\rangle$ be the average over both densities. Integrating the kinetic energy by parts gives, for factors $A$ and $B$,
\begin{align}
H_{AB}&=\zeta^2T_{AB}+\zeta V_{AB},\nonumber\\
T_{AB}&=\Big\langle AB\Big(\frac1{r_1}+\frac1{r_2}-1\Big)\Big\rangle+\frac12\sum_{i=1}^2\langle\nabla_iA\cdot\nabla_iB\rangle,\\
V_{AB}&=\Big\langle AB\Big(\frac1{r_{12}}-\frac1{r_1}-\frac1{r_2}\Big)\Big\rangle .\nonumber
\end{align}
The angular averages for $r_2<r_1$ are $1/r_1$ for $1/r_{12}$, $r_1+r_2^2/(3r_1)$ for $r_{12}$, and $r_1^2+r_2^2$ for $r_{12}^2$. Two radial integrations remain. In the order $1$, $b_1b_2$, $G$, with overlap $S_{AB}=\langle AB\rangle$,
\begin{align}
T&=\begin{pmatrix}1&0&0\\0&7/3&-0.375\\0&-0.375&0.697\end{pmatrix},\qquad
S=\begin{pmatrix}1&0&0\\0&1&-0.146\\0&-0.146&0.399\end{pmatrix},\nonumber\\
V&=\begin{pmatrix}-11/8&0.125&-0.149\\0.125&-1.56&0.194\\-0.149&0.194&-0.235\end{pmatrix}.
\end{align}
For each $\zeta$ the lowest root of $\det(\zeta^2T+\zeta V-ES)=0$ is $E(\zeta)$, and its vector $(1,t,c)$ holds the amplitudes. The singles function has the factor $B=(b_1+b_2)/\sqrt2$, so
\begin{equation}
R[a]=\sqrt2\,f_{a\phi}+t\,H_{B,b_1b_2}+c\,H_{B,G},\qquad f_{a\phi}=\frac{\zeta^2-\frac{11}{16}\zeta}{\sqrt3}.
\label{hm}
\end{equation}

\textbf{Student:} Without correlation that gives $\zeta=11/16$, where $f_{a\phi}$ vanishes.

\textbf{Lecturer:} And with correlation the two conditions move it in opposite directions:
\begin{center}
\begin{tabular}{lcc}
 & Brueckner, $R[a]=0$ & optimised, $dE/d\zeta=0$\\
\hline
$\zeta$ & 0.6792 & 0.6974\\
mean radius $3/(2\zeta)$ (bohr) & 2.208 & 2.151\\
$t$ & −0.109 & −0.105\\
$c$ & 0.244 & 0.242\\
$E$ (hartree) & -0.50653 & -0.50687
\end{tabular}
\end{center}
The Brueckner orbital is the more diffuse one. Its Fock element is not zero. In millihartree, the three terms of \eqref{hm} are −4.58 from the Fock element, 4.28 from the pair $aa$ and 0.302 from the geminal, and they cancel.

\textbf{Student:} Which energy should I believe?

\textbf{Lecturer:} Both are expectation values, hence upper bounds to the ground-state energy of this Hamiltonian. Both lie below $-1/2$ hartree, the energy of a hydrogen atom and a distant electron, so each proves that the ion is bound. The optimised value is lower by 0.334 millihartree.

\textbf{Student:} And the slope that you promised at the Brueckner point?

\textbf{Lecturer:} There $dE/d\zeta=-0.0367$ hartree for $\zeta$ in inverse bohr. Since $R[a]=0$, \eqref{main} assigns all of it to $-\sqrt2R[\chi_a]$ and to the $D$ term. With one direction, \eqref{mult} gives the singles multiplier $z=-(dE/d\zeta)/(dR[a]/d\zeta)=0.0791$. It is not zero, so in this truncated pair space the Brueckner and the optimised orbital are different orbitals.